# Adatom Pair Energies from Channel Histograms: a numerical check

```python
"""Pair energy of two adatoms in an N-site channel from their distance histogram.

Result under test:
    E(r) = -kT ln{ [n_r/(N-r)] / [n_R/g_R] }
n_r : number of images with separation r (in sites), r = 1..N-1
N-r : number of placements of the pair at separation r
R   : reference separations where E is taken as zero
n_R, g_R : images and placements summed over R
Energies are in meV, times in s, temperatures in K.
"""
from collections import Counter
from itertools import combinations
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm

MEV_PER_K = 1000 * k_B / q_e
N, T, M = 20, 330.0, 2000
SPACING_NM, BARRIER, ATTEMPT, ANNEAL = 0.27, 800.0, 1e13, 30.0
CHOSEN = [40.0, -60.0, 20.0, -10.0, 5.0]
REF_START = 6
kT = MEV_PER_K * T
rng = np.random.default_rng(12345)


def pair_table(n, near=CHOSEN):
    """Pair energy for r = 1..n-1."""
    table = np.zeros(n - 1)
    table[:len(near)] = near
    return table


def hop_list(n, pair, site):
    """All single-adatom hops between pair states, with energy changes."""
    states = list(combinations(range(n), 2))
    index = {s: a for a, s in enumerate(states)}
    energy = np.array([pair[j - i - 1] + site[i] + site[j] for i, j in states])
    src, dst = [], []
    for (i, j), a in index.items():
        for new in ((i - 1, j), (i + 1, j), (i, j - 1), (i, j + 1)):
            if new in index:
                src.append(a)
                dst.append(index[new])
    src, dst = np.array(src), np.array(dst)
    sep = np.array([j - i for i, j in states])
    return sep, src, dst, energy[dst] - energy[src]


def rate_matrix(size, src, dst, rates):
    Q = np.zeros((size, size))
    Q[src, dst] = rates
    Q[np.arange(size), np.arange(size)] = -Q.sum(axis=1)
    return Q


def stationary(Q):
    """Normalized distribution left unchanged by the hops."""
    A = Q.T.copy()
    A[-1] = 1.0
    b = np.zeros(len(Q))
    b[-1] = 1.0
    return np.linalg.solve(A, b)


def histogram(sep, prob, n):
    return np.bincount(sep, weights=prob, minlength=n)[1:]


def equilibrium_histogram(n, pair, site, rule="split"):
    sep, src, dst, dE = hop_list(n, pair, site)
    if rule == "split":
        rates = np.exp(-dE / (2 * kT))
    else:
        rates = np.minimum(1.0, np.exp(-dE / kT))
    return histogram(sep, stationary(rate_matrix(len(sep), src, dst, rates)), n)


def recover(hist, places, start=REF_START, thermal=kT):
    """Divide out the placements and refer to separations r >= start."""
    tail = slice(start - 1, None)
    with np.errstate(divide="ignore"):
        return -thermal * np.log(hist / places
                                 / (hist[tail].sum() / places[tail].sum()))


# --- placements, by enumeration
for n in (2, 5, 12, 20):
    found = Counter(j - i for i, j in combinations(range(n), 2))
    assert all(found[r] == n - r for r in range(1, n))

# --- inversion of histograms produced by hopping
worst = 0.0
for n in (12, N):
    for rule in ("split", "metropolis"):
        h = equilibrium_histogram(n, pair_table(n), np.zeros(n), rule)
        gap = np.abs(recover(h, n - np.arange(1.0, n)) - pair_table(n)).max()
        worst = max(worst, gap)
assert worst < 1e-7

r = np.arange(1, N)
places = (N - r).astype(float)
E_true = pair_table(N)
flat = np.zeros(N)
p = equilibrium_histogram(N, E_true, flat)
tail = r >= REF_START
p_ref, g_ref = p[tail].sum(), places[tail].sum()

# --- reference set started too early: one common shift
early = 4
shift = recover(p, places, early) - E_true
w = places[early - 1:]
shift_formula = kT * np.log((w * np.exp(-E_true[early - 1:] / kT)).sum() / w.sum())
assert np.ptp(shift) < 1e-7 and abs(shift[0] - shift_formula) < 1e-7

# --- independent images: spread and bias at r = 1
draws = rng.multinomial(M, [p[0], p_ref, 1 - p[0] - p_ref], size=400000)
est = -kT * np.log(draws[:, 0] / places[0] / (draws[:, 1] / g_ref))
sd_formula = kT * np.sqrt(1 / (M * p[0]) + 1 / (M * p_ref))
bias_formula = kT / 2 * (1 / (M * p[0]) - 1 / (M * p_ref))
sd_indep, bias_indep = est.std(), est.mean() - E_true[0]
# next order of the expansion in 1/count is a few percent here
assert abs(sd_indep / sd_formula - 1) < 0.06
assert abs(bias_indep / bias_formula - 1) < 0.10

# --- correlated images: hopping for ANNEAL seconds between images
sep, src, dst, dE = hop_list(N, E_true, flat)
size = len(sep)
hop_rate = ATTEMPT * np.exp(-BARRIER / kT)
Q = rate_matrix(size, src, dst, hop_rate * np.exp(-dE / (2 * kT)))
pi = stationary(Q)
root = np.sqrt(pi)
S = root[:, None] * Q / root[None, :]
assert np.abs(S - S.T).max() < 1e-8 * np.abs(S).max()
ev, modes = np.linalg.eigh((S + S.T) / 2)
relax_time = -1 / ev[-2]
lam = np.exp(ev[:-1] * ANNEAL)
sd_corr = np.zeros(N - 1)
for a, rr in enumerate(r):
    f = (sep == rr) / p[a] - (sep >= REF_START) / p_ref
    amp = ((f * root) @ modes)[:-1]
    sd_corr[a] = kT * np.sqrt((amp**2 * (1 + lam) / (1 - lam)).sum() / M)

step = np.clip(expm(Q * ANNEAL), 0, None)
cum = np.cumsum(step, axis=1)
cum /= cum[:, -1:]
ladder = (cum + np.arange(size)[:, None]).ravel()
runs = 2000
state = rng.choice(size, size=runs, p=pi / pi.sum())
counts = np.zeros((runs, N))
rows = np.arange(runs)
for _ in range(M):
    hit = np.searchsorted(ladder, state + rng.random(runs), side="right")
    state = np.clip(hit - state * size, 0, size - 1)
    counts[rows, sep[state]] += 1
counts = counts[:, 1:]
near = slice(0, len(CHOSEN))
n_ref_runs = counts[:, tail].sum(axis=1)
est_runs = -kT * np.log(counts[:, near] / places[near]
                        / (n_ref_runs / g_ref)[:, None])
sd_runs = est_runs.std(axis=0)
# sampling noise of 2000 runs plus next order in 1/count
assert np.abs(sd_runs / sd_corr[near] - 1).max() < 0.12

# --- the worked experiment is the first run
data = counts[0]
E_rec = recover(data, places)
E_undivided = recover(data, np.ones(N - 1))
n_ref = data[tail].sum()
with np.errstate(divide="ignore"):
    sd_count = kT * np.sqrt(1 / data + np.where(tail, -1, 1) / n_ref)
assert (np.abs(E_rec - E_true)[near] < 4 * sd_corr[near]).all()

# --- empty bin at r = 1: lower bound on the energy
max_count = -np.log(0.05)
bound = -kT * np.log(max_count / places[0] / (M * p_ref / g_ref))
p_bound = equilibrium_histogram(N, pair_table(N, [bound] + CHOSEN[1:]), flat)
chance_empty = (1 - p_bound[0])**M
assert abs(chance_empty - 0.05) < 0.005

# --- end sites less favourable
END = 30.0
site = np.zeros(N)
site[[0, -1]] = END
p_end = equilibrium_histogram(N, E_true, site)
bias_end = recover(p_end, places) - E_true
occ = np.exp(-site / kT)
occ /= occ.sum()
weighted = np.array([(occ[:-s] * occ[s:]).sum() for s in r])
residual_end = np.abs(recover(p_end, weighted) - E_true).max()
assert residual_end < 1e-7 and np.abs(bias_end).max() > 1.0


# --- hopping goes on while the surface cools
def cooled_shift(cooling, T_end=230.0):
    def change(t, prob):
        th = MEV_PER_K * (T - cooling * t)
        flow = ATTEMPT * np.exp(-(BARRIER + dE / 2) / th) * prob[src]
        return (np.bincount(dst, flow, minlength=size)
                - np.bincount(src, flow, minlength=size))
    sol = solve_ivp(change, (0, (T - T_end) / cooling), pi,
                    rtol=1e-7, atol=1e-11)
    assert sol.success and abs(sol.y[:, -1].sum() - 1) < 1e-8
    return recover(histogram(sep, sol.y[:, -1], N), places) - E_true


fast, slow = cooled_shift(50.0), cooled_shift(5.0)
assert slow[1] < fast[1] < 0

# --- temperature error and vibrational part
DT = 5.0
bias_T = recover(p, places, thermal=MEV_PER_K * (T + DT)) - E_true
STIFFER = 1.10
width = [quad(lambda x, c=c: np.exp(-c**2 * x**2 / 2), -12, 12)[0]
         for c in (1.0, STIFFER)]
vib_shift = -kT * np.log(width[1] / width[0])
assert abs(vib_shift - kT * np.log(STIFFER)) < 1e-6

print(f"Sites N = {N}, spacing = {SPACING_NM} nm (rough)")
print(f"End-to-end distance = {(N - 1) * SPACING_NM:.2f} nm")
print(f"T = {T:.0f} K, kT = {kT:.2f} meV")
print(f"Hop barrier = {BARRIER / 1000:.1f} eV, attempt rate = {ATTEMPT:.0e} 1/s (rough)")
print(f"Hop rate per direction, free adatom = {hop_rate:.2f} 1/s")
print(f"Images = {M}, anneal between images = {ANNEAL:.0f} s")
print(f"Reference set r >= {REF_START}: placements = {g_ref:.0f}, images = {n_ref:.0f}")
print(f"Largest inversion error, exact histograms = {worst:.1e} meV")
print("One simulated experiment; energies and errors in meV")
print("(err1: from counts, independent images; err2: with correlation)")
print(" r  N-r count undivided recovered  err1  err2 chosen")
for a in range(N - 1):
    print(f"{r[a]:2d} {places[a]:4.0f} {data[a]:5.0f} {E_undivided[a]:9.1f} "
          f"{E_rec[a]:9.1f} {sd_count[a]:5.1f} {sd_corr[a]:5.1f} {E_true[a]:6.1f}")
print(f"Span of false term kT ln(N-1) = {kT * np.log(N - 1):.1f} meV")
print(f"Expected count at r=1 = {M * p[0]:.1f}, in reference set = {M * p_ref:.1f}")
print(f"r=1 spread, independent: formula {sd_formula:.2f}, simulated {sd_indep:.2f} meV")
print(f"r=1 bias, independent: formula {bias_formula:.3f}, simulated {bias_indep:.3f} meV")
print(f"r=1 spread, correlated: formula {sd_corr[0]:.2f}, simulated {sd_runs[0]:.2f} meV")
print(f"r=2 spread, correlated: formula {sd_corr[1]:.2f}, simulated {sd_runs[1]:.2f} meV")
print(f"Slowest relaxation time = {relax_time:.1f} s")
print(f"Slowest-mode correlation between images = {lam[-1]:.3f}")
print(f"Empty bin r=1: E(1) > {bound:.1f} meV (95%)")
print(f"Chance of empty bin at that energy = {chance_empty:.4f}")
print(f"Reference started at r={early}: common shift = {shift[0]:.2f} meV")
print(f"End sites +{END:.0f} meV: shift r=1 {bias_end[0]:.1f}, r=2 {bias_end[1]:.1f}, "
      f"r={N - 1} {bias_end[-1]:.1f} meV")
print(f"Same, after site-weighted division: error = {residual_end:.1e} meV")
print(f"Cooling 50 K/s: shift r=1 {fast[0]:.1f}, r=2 {fast[1]:.1f}, r=3 {fast[2]:.1f} meV")
print(f"Cooling 5 K/s: shift r=1 {slow[0]:.1f}, r=2 {slow[1]:.1f}, r=3 {slow[2]:.1f} meV")
print(f"T too high by {DT:.0f} K: shift r=2 = {bias_T[1]:.2f} meV")
print(f"One classical mode {100 * (STIFFER - 1):.0f}% stiffer in frequency: shift = {vib_shift:.2f} meV")
print("PASS")
```

It prints:

```
Sites N = 20, spacing = 0.27 nm (rough)
End-to-end distance = 5.13 nm
T = 330 K, kT = 28.44 meV
Hop barrier = 0.8 eV, attempt rate = 1e+13 1/s (rough)
Hop rate per direction, free adatom = 6.06 1/s
Images = 2000, anneal between images = 30 s
Reference set r >= 6: placements = 105, images = 688
Largest inversion error, exact histograms = 1.4e-13 meV
One simulated experiment; energies and errors in meV
(err1: from counts, independent images; err2: with correlation)
 r  N-r count undivided recovered  err1  err2 chosen
 1   19    32      12.2      38.6   5.1   5.2   40.0
 2   18   973     -84.9     -60.0   1.4   1.4  -60.0
 3   17    49       0.1      23.4   4.2   4.0   20.0
 4   16   163     -34.1     -12.6   2.5   2.6  -10.0
 5   15    95     -18.7       1.0   3.1   3.3    5.0
 6   14    91     -17.5       0.2   2.8   2.7    0.0
 7   13    81     -14.2       1.4   3.0   2.9    0.0
 8   12    85     -15.6      -2.2   2.9   3.0    0.0
 9   11    65      -8.0       2.9   3.4   3.2    0.0
10   10    50      -0.5       7.7   3.9   3.3    0.0
11    9    53      -2.1       3.0   3.8   3.5    0.0
12    8    64      -7.5      -5.7   3.4   3.8    0.0
13    7    51      -1.1      -3.0   3.8   4.0    0.0
14    6    40       5.9      -0.5   4.4   4.4    0.0
15    5    30      14.0       2.5   5.1   4.8    0.0
16    4    29      15.0      -2.9   5.2   5.4    0.0
17    3    28      16.0     -10.1   5.3   6.3    0.0
18    2    16      31.9      -5.7   7.0   7.7    0.0
19    1     5      65.0       7.7  12.7  11.0    0.0
Span of false term kT ln(N-1) = 83.7 meV
Expected count at r=1 = 30.8, in reference set = 695.7
r=1 spread, independent: formula 5.23, simulated 5.37 meV
r=1 bias, independent: formula 0.441, simulated 0.455 meV
r=1 spread, correlated: formula 5.23, simulated 5.36 meV
r=2 spread, correlated: formula 1.41, simulated 1.44 meV
Slowest relaxation time = 12.4 s
Slowest-mode correlation between images = 0.088
Empty bin r=1: E(1) > 106.3 meV (95%)
Chance of empty bin at that energy = 0.0478
Reference started at r=4: common shift = 0.89 meV
End sites +30 meV: shift r=1 -3.3, r=2 -3.2, r=19 54.7 meV
Same, after site-weighted division: error = 6.4e-14 meV
Cooling 50 K/s: shift r=1 10.8, r=2 -0.8, r=3 7.1 meV
Cooling 5 K/s: shift r=1 17.3, r=2 -2.4, r=3 11.6 meV
T too high by 5 K: shift r=2 = -0.91 meV
One classical mode 10% stiffer in frequency: shift = 2.71 meV
PASS
```
